**Apparent and true pair energies in a lattice-gas chain**

For a chain with only a nearest-neighbour energy $V$, the program tests that $W(r)=-kT\ln g(r)$ is not the pair energy at finite coverage; here $g(r)=\langle n_0n_r\rangle/\theta^2$, $n_i$ is the occupation of site $i$ and $\theta$ is the coverage. At half filling it asserts $g(r)=1+t^r$ with $t=-\tanh(V/4kT)$, for both signs of $V$, against a sum over all configurations of a 16-site open chain. At five coverages it compares the general formula with a numerical transfer matrix, and it also asserts the dilute, hot and cold limits. Further assertions show that holding the middle site fixed removes the second-neighbour correlation, and that the conditional probability ratio recovers second-neighbour and three-atom energies put into the model. For $V=0.10$ eV at 500 K and half filling, the output gives $W(1)=0.032$ eV and $W(2)=-0.010$ eV, although the true second-neighbour energy is zero. It also shows that a true second-neighbour repulsion of 0.036 eV would make $W(2)$ vanish. The last lines give the size of neglected effects: coupling between channels, a closed ring with a fixed number of atoms, a third-neighbour energy, and the hopping rate compared with deposition.

## Check in Python

```python
"""
Result under test: in a lattice-gas chain whose only interaction is a
nearest-neighbour energy V, the quantity W(r) = -kT ln g(r) is not the pair
energy at finite coverage. At half filling g(r) = 1 + t**r, t = -tanh(V/4kT),
so W(2) < 0 for either sign of V although no second-neighbour energy exists.

Symbols: n = 0 or 1 site occupation, theta = coverage, g(r) = <n_0 n_r>/theta^2,
kT = thermal energy (eV), mu = chemical potential (eV), v1, v2, v3 = true pair
energies at separations 1, 2, 3 (eV), trio = energy of three adjacent atoms (eV).
Half-filled chains use x = n - 1/2 in the pair energies, which makes empty and
occupied sites equivalent and so fixes the coverage at 1/2 by symmetry.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq

K_EV = boltzmann / charge
V = 0.10
TEMPERATURE = 500.0
KT = K_EV * TEMPERATURE
SITES = 16
LEFT, MIDDLE, RIGHT = 7, 8, 9

configs = (np.arange(2**SITES)[:, None] >> np.arange(SITES)) & 1
centred = configs - 0.5


def open_chain(v1, v2=0.0, v3=0.0, trio=0.0):
    """Boltzmann probabilities of all configurations of an open chain."""
    energy = np.zeros(len(configs))
    for distance, strength in ((1, v1), (2, v2), (3, v3)):
        energy += strength * np.sum(
            centred[:, :-distance] * centred[:, distance:], axis=1)
    energy += trio * np.sum(
        configs[:, :-2] * configs[:, 1:-1] * configs[:, 2:], axis=1)
    weight = np.exp(-(energy - energy.min()) / KT)
    return weight / weight.sum()


def ratio_energy(prob, i, j, fixed_site=None, fixed_value=0):
    """-kT ln[P11 P00 / (P10 P01)] for sites i, j, one site optionally fixed."""
    keep = np.ones(len(configs), dtype=bool)
    if fixed_site is not None:
        keep = configs[:, fixed_site] == fixed_value

    def p(a, b):
        return prob[keep & (configs[:, i] == a) & (configs[:, j] == b)].sum()
    return -KT * np.log(p(1, 1) * p(0, 0) / (p(1, 0) * p(0, 1)))


def infinite_chain(v, theta, kt, rmax=4):
    """mu and g(1..rmax) from the numerical transfer matrix at given coverage."""
    n = np.array([0.0, 1.0])

    def solve(mu):
        matrix = np.exp(-(v * np.outer(n, n)
                          - 0.5 * mu * (n[:, None] + n[None, :])) / kt)
        values, vectors = np.linalg.eigh(matrix)
        return matrix / values[-1], vectors[:, -1]

    low = min(0.0, 2 * v) - 40 * kt
    high = max(0.0, 2 * v) + 40 * kt
    mu = brentq(lambda m: solve(m)[1][1]**2 - theta, low, high, xtol=1e-15)
    matrix, vector = solve(mu)
    g = [vector[1]**2 * np.linalg.matrix_power(matrix, r)[1, 1] / theta**2
         for r in range(1, rmax + 1)]
    return mu, np.array(g)


def g_formula(v, theta, kt, r):
    s = np.sqrt(1 - 4 * theta * (1 - theta) * (1 - np.exp(-v / kt)))
    return 1 + (1 - theta) / theta * ((s - 1) / (s + 1))**r


def half_filled_g(matrix, occupied, r):
    """g(r) for a general transfer matrix with coverage 1/2."""
    values, right = np.linalg.eig(matrix)
    values_left, left = np.linalg.eig(matrix.T)
    top = np.argmax(values.real)
    a = left[:, np.argmax(values_left.real)].real
    b = right[:, top].real
    power = np.linalg.matrix_power(matrix / values[top].real, r)
    return 4 * (a * occupied) @ power @ (occupied * b) / (a @ b)


def two_range_g(v1, v2, r):
    """Infinite half-filled chain with first- and second-neighbour energies."""
    matrix = np.zeros((4, 4))
    for a in (0, 1):
        for b in (0, 1):
            for c in (0, 1):
                energy = v1 * (b - .5) * (c - .5) + v2 * (a - .5) * (c - .5)
                matrix[2 * a + b, 2 * b + c] = np.exp(-energy / KT)
    return half_filled_g(matrix, np.array([0., 0., 1., 1.]), r)


def strip_g(v_along, v_across, r, rows=4):
    """Coupled parallel channels, periodic across the strip."""
    n = (np.arange(2**rows)[:, None] >> np.arange(rows)) & 1
    x = n - 0.5
    across = v_across * np.sum(x * np.roll(x, 1, axis=1), axis=1)
    energy = v_along * x @ x.T + 0.5 * (across[:, None] + across[None, :])
    return half_filled_g(np.exp(-energy / KT), n[:, 0].astype(float), r)


# Half filling: explicit sum over configurations against the closed form.
t = -np.tanh(V / (4 * KT))
bare = open_chain(V)
for sign in (1, -1):
    prob = open_chain(sign * V)
    assert np.allclose(prob @ configs, 0.5, atol=1e-11)
    for r in range(1, 5):
        pair = prob @ (configs[:, 5] * configs[:, 5 + r])
        assert abs(4 * pair - (1 + (sign * t)**r)) < 1e-10
mu_half, g_half = infinite_chain(V, 0.5, KT)
w_half = -KT * np.log(g_half)
assert abs(mu_half - V) < 1e-10
assert abs(w_half[0] - KT * np.log((1 + np.exp(V / (2 * KT))) / 2)) < 1e-10
w_attractive = -KT * np.log(infinite_chain(-V, 0.5, KT)[1])

# Any coverage: numerical transfer matrix against the closed form.
for v in (V, -V):
    for theta in (0.05, 0.25, 0.5, 0.75, 0.95):
        g = infinite_chain(v, theta, KT)[1]
        expected = [g_formula(v, theta, KT, r) for r in range(1, 5)]
        assert np.allclose(g, expected, rtol=1e-8, atol=1e-9)
        assert g[1] > 1
        p11 = theta**2 * g[0]
        recovered = -KT * np.log(p11 * (1 - 2 * theta + p11) / (theta - p11)**2)
        assert abs(recovered - v) < 1e-7

# Dilute, hot and cold limits; tolerances cover the next order of each series.
tiny = 1e-4
w_tiny = -KT * np.log(infinite_chain(V, tiny, KT)[1])
a = 1 - np.exp(-V / KT)
assert abs((w_tiny[0] - V) / tiny / (-2 * KT * a) - 1) < 1e-2
assert abs(w_tiny[1] / tiny / (-KT * a**2) - 1) < 1e-2
w_hot = -1.0 * np.log(infinite_chain(V, 0.5, 1.0)[1][1])
assert abs(w_hot / (-V**2 / 16) - 1) < 2e-3
w_cold = -0.005 * np.log(infinite_chain(V, 0.5, 0.005)[1][1])
assert abs(w_cold / (-0.005 * np.log(2)) - 1) < 1e-3

# The middle site carries the correlation: free, then held empty or full.
mediated = ratio_energy(bare, LEFT, RIGHT)
assert abs(mediated + 2 * KT * np.log(np.cosh(V / (2 * KT)))) < 1e-10
held = [ratio_energy(bare, LEFT, RIGHT, MIDDLE, m) for m in (0, 1)]
assert max(abs(h) for h in held) < 1e-10
adjacent = ratio_energy(bare, LEFT, MIDDLE)
assert abs(adjacent - V) < 1e-10

# The conditional ratio finds true second-neighbour and trio energies.
V2_TEST, TRIO_TEST, V3_TEST = 0.02, 0.03, 0.02
with_v2 = open_chain(V, v2=V2_TEST)
found_v2 = [ratio_energy(with_v2, LEFT, RIGHT, MIDDLE, m) for m in (0, 1)]
assert np.allclose(found_v2, V2_TEST, atol=1e-10)
with_trio = open_chain(V, v2=V2_TEST, trio=TRIO_TEST)
found_trio = [ratio_energy(with_trio, LEFT, RIGHT, MIDDLE, m) for m in (0, 1)]
assert np.allclose(found_trio, [V2_TEST, V2_TEST + TRIO_TEST], atol=1e-10)
with_v3 = open_chain(V, v3=V3_TEST)
false_v2 = ratio_energy(with_v3, LEFT, RIGHT, MIDDLE, 0)
assert abs(false_v2) > 1e-3

# A true repulsion can be hidden; W used as an energy does not return g.
assert abs(two_range_g(V, 0.0, 2) - g_half[1]) < 1e-10
hidden_v2 = brentq(lambda v2: two_range_g(V, v2, 2) - 1, 0.0, V)
hidden_chain = open_chain(V, v2=hidden_v2)
hidden_found = ratio_energy(hidden_chain, LEFT, RIGHT, MIDDLE, 0)
assert hidden_v2 > 0 and abs(hidden_found - hidden_v2) < 1e-10
g_fed = [two_range_g(w_half[0], w_half[1], r) for r in (1, 2)]
assert abs(g_fed[0] - g_half[0]) > 0.1

# Sizes of neglected effects.
V_ACROSS = 0.01
assert abs(strip_g(V, 0.0, 2) - g_half[1]) < 1e-10
w_strip = -KT * np.log(strip_g(V, V_ACROSS, 2))
ring_energy = V * np.sum(configs * np.roll(configs, 1, axis=1), axis=1)
ring_weight = np.exp(-ring_energy / KT) * (configs.sum(axis=1) == SITES // 2)
ring_weight /= ring_weight.sum()
w_closed = -KT * np.log(4 * ring_weight @ (configs[:, 0] * configs[:, 2]))
BARRIER, ATTEMPT, FLUX = 0.5, 1e13, 0.1
hop_rate = ATTEMPT * np.exp(-BARRIER / KT)

print(f"True nearest-neighbour energy V = {V:.3f} eV")
print(f"Temperature = {TEMPERATURE:.0f} K; kT = {KT:.5f} eV")
print(f"V/kT = {V / KT:.4f}; t = {t:.4f} (no unit)")
print(f"Half filling: chemical potential = {mu_half:.4f} eV")
for r in range(1, 5):
    print(f"Half filling r={r}: g = {g_half[r-1]:.4f}, "
          f"W = {w_half[r-1]:+.5f} eV")
print(f"V = {-V:+.2f} eV instead: W(1) = {w_attractive[0]:+.5f} eV, "
      f"W(2) = {w_attractive[1]:+.5f} eV")
for theta in (0.01, 0.05, 0.10, 0.25, 0.50, 0.75):
    w = -KT * np.log(infinite_chain(V, theta, KT)[1])
    print(f"Coverage {theta:.2f}: W(1) = {w[0]:+.5f} eV, W(2) = {w[1]:+.5f} eV")
for temp in (200, 300, 500, 800):
    w = -K_EV * temp * np.log(infinite_chain(V, 0.5, K_EV * temp)[1])
    print(f"Half filling, {temp} K: W(1) = {w[0]:+.5f} eV, "
          f"W(2) = {w[1]:+.5f} eV")
print(f"Mediated energy phi, middle site free = {mediated:+.5f} eV")
print(f"Same ratio, middle held empty / full: |energy| = "
      f"{abs(held[0]):.5f} / {abs(held[1]):.5f} eV")
print(f"Adjacent-site ratio returns V = {adjacent:.5f} eV")
print(f"True v2 = {V2_TEST:.3f} eV: found, middle empty / full = "
      f"{found_v2[0]:.5f} / {found_v2[1]:.5f} eV")
print(f"Trio energy {TRIO_TEST:.3f} eV added: found, empty / full = "
      f"{found_trio[0]:.5f} / {found_trio[1]:.5f} eV")
print(f"True v2 that makes W(2) zero = {hidden_v2:.5f} eV")
print(f"Conditional ratio in that chain returns = {hidden_found:.5f} eV")
print(f"W(1), W(2) used as energies: g(1) = {g_fed[0]:.4f}, "
      f"g(2) = {g_fed[1]:.4f}")
print(f"Neglected: cross-channel energy {V_ACROSS:.3f} eV gives "
      f"W(2) = {w_strip:+.5f} eV")
print(f"Neglected: closed ring, {SITES} sites, {SITES // 2} atoms: "
      f"W(2) = {w_closed:+.5f} eV")
print(f"Neglected: v3 = {V3_TEST:.3f} eV (v2 = 0) makes conditional "
      f"ratio give {false_v2:+.5f} eV")
print(f"Hop barrier = {BARRIER:.2f} eV; attempt rate = {ATTEMPT:.1e} 1/s")
print(f"Hop rate = {hop_rate:.2e} 1/s; deposition = {FLUX:.2f} "
      f"atoms per site per s")
print(f"Hops per atom while one atom per site arrives = {hop_rate / FLUX:.2e}")
print("all tests passed")
```

Output:

```
True nearest-neighbour energy V = 0.100 eV
Temperature = 500 K; kT = 0.04309 eV
V/kT = 2.3209; t = -0.5228 (no unit)
Half filling: chemical potential = 0.1000 eV
Half filling r=1: g = 0.4772, W = +0.03188 eV
Half filling r=2: g = 1.2734, W = -0.01041 eV
Half filling r=3: g = 0.8571, W = +0.00664 eV
Half filling r=4: g = 1.0747, W = -0.00310 eV
V = -0.10 eV instead: W(1) = -0.01812 eV, W(2) = -0.01041 eV
Coverage 0.01: W(1) = +0.09922 eV, W(2) = -0.00035 eV
Coverage 0.05: W(1) = +0.09594 eV, W(2) = -0.00177 eV
Coverage 0.10: W(1) = +0.09149 eV, W(2) = -0.00356 eV
Coverage 0.25: W(1) = +0.07494 eV, W(2) = -0.00880 eV
Coverage 0.50: W(1) = +0.03188 eV, W(2) = -0.01041 eV
Coverage 0.75: W(1) = +0.00414 eV, W(2) = -0.00107 eV
Half filling, 200 K: W(1) = +0.03898 eV, W(2) = -0.01015 eV
Half filling, 300 K: W(1) = +0.03557 eV, W(2) = -0.01147 eV
Half filling, 500 K: W(1) = +0.03188 eV, W(2) = -0.01041 eV
Half filling, 800 K: W(1) = +0.02944 eV, W(2) = -0.00786 eV
Mediated energy phi, middle site free = -0.04834 eV
Same ratio, middle held empty / full: |energy| = 0.00000 / 0.00000 eV
Adjacent-site ratio returns V = 0.10000 eV
True v2 = 0.020 eV: found, middle empty / full = 0.02000 / 0.02000 eV
Trio energy 0.030 eV added: found, empty / full = 0.02000 / 0.05000 eV
True v2 that makes W(2) zero = 0.03575 eV
Conditional ratio in that chain returns = 0.03575 eV
W(1), W(2) used as energies: g(1) = 0.7946, g(2) = 1.0978
Neglected: cross-channel energy 0.010 eV gives W(2) = -0.01066 eV
Neglected: closed ring, 16 sites, 8 atoms: W(2) = -0.01157 eV
Neglected: v3 = 0.020 eV (v2 = 0) makes conditional ratio give -0.02191 eV
Hop barrier = 0.50 eV; attempt rate = 1.0e+13 1/s
Hop rate = 9.12e+07 1/s; deposition = 0.10 atoms per site per s
Hops per atom while one atom per site arrives = 9.12e+08
all tests passed
```
